# Micromaser photon distribution from detailed balance and its truncation by trapping states: a numerical check

```python
"""Micromaser photon statistics and trapping states.

Result under test: excited atoms that cross a resonant cavity strictly one
at a time, with Poisson arrivals, give
  p_n = p_0 * prod_{k=1..n} [n_b + N sin^2(g tau sqrt(k))/k] / (n_b + 1),
and at n_b = 0 this ends at the smallest n with g tau sqrt(n+1) = q pi.
Symbols: g coupling, tau transit time, kappa cavity energy decay rate,
R mean atom arrival rate, N = R/kappa, n_b thermal photon number.
All rates inside the functions are in units of kappa.
"""
import numpy as np
from scipy.linalg import expm


def lowering(dim):
    return np.diag(np.sqrt(np.arange(1.0, dim)), 1)


def atom_kick(dim, angle):
    """Field operators for an atom entering excited, leaving in e or g."""
    a = lowering(dim)
    raise_atom = np.array([[0.0, 1.0], [0.0, 0.0]])  # basis order: e, g
    h = np.kron(raise_atom, a) + np.kron(raise_atom.T, a.T)
    u = expm(-1j * angle * h)
    return u[:dim, :dim], u[dim:, :dim]


def liouvillian(dim, angle, pump, n_b):
    """Full generator for the field density matrix, row-major vectors."""
    one = np.eye(dim)
    k_e, k_g = atom_kick(dim, angle)
    gen = pump * (np.kron(k_e, k_e.conj()) + np.kron(k_g, k_g.conj())
                  - np.eye(dim * dim))
    a = lowering(dim)
    for rate, c in ((n_b + 1.0, a), (n_b, a.T)):
        cc = c.T @ c
        gen = gen + rate * (np.kron(c, c) - 0.5 * np.kron(cc, one)
                            - 0.5 * np.kron(one, cc.T))
    return gen


def stationary_matrix(gen, dim):
    system = gen.copy()
    system[0] = np.eye(dim).ravel()
    rhs = np.zeros(dim * dim, complex)
    rhs[0] = 1.0
    return np.linalg.solve(system, rhs).reshape(dim, dim)


def kick_populations(dim, angle):
    k_e, k_g = atom_kick(dim, angle)
    return abs(k_e) ** 2 + abs(k_g) ** 2


def damping_rates(dim, n_b):
    down = lowering(dim) ** 2
    up = down.T
    return ((n_b + 1) * (down - np.diag(down.sum(axis=0)))
            + n_b * (up - np.diag(up.sum(axis=0))))


def population_rates(dim, angle, pump, n_b):
    return (pump * (kick_populations(dim, angle) - np.eye(dim))
            + damping_rates(dim, n_b))


def stationary_populations(rates):
    system = rates.copy()
    system[0] = 1.0
    rhs = np.zeros(len(rates))
    rhs[0] = 1.0
    return np.linalg.solve(system, rhs)


def product_formula(dim, angle, pump, n_b):
    k = np.arange(1, dim)
    ratio = (n_b + pump * np.sin(angle * np.sqrt(k)) ** 2 / k) / (n_b + 1)
    weights = np.concatenate(([1.0], np.cumprod(ratio)))
    return weights / weights.sum()


# Model parameters
g = 4.0e4
kappa = 1.0
trap = 4
angle = np.pi / np.sqrt(trap + 1)
tau = angle / g
pump = 10.0
strong = 50.0
very_strong = 1000.0
warm = 1.0e-3
dim = 24

# Emission probability from the atom-field unitary
k_e, k_g = atom_kick(dim, angle)
for n in range(dim - 1):
    direct = abs(k_g[n + 1, n]) ** 2
    assert abs(direct - np.sin(angle * np.sqrt(n + 1)) ** 2) < 1e-11

# Thermal cavity without a trap: full density matrix against the product
hot_angle, hot_nb = 1.0, 0.1
rho_hot = stationary_matrix(liouvillian(dim, hot_angle, pump, hot_nb), dim)
p_hot = np.diag(rho_hot).real
hot_error = np.max(abs(p_hot - product_formula(200, hot_angle, pump,
                                               hot_nb)[:dim]))
assert hot_error < 1e-7
assert np.max(abs(rho_hot - np.diag(np.diag(rho_hot)))) < 1e-10
_, hot_kg = atom_kick(dim, hot_angle)
hot_emit = np.trace(hot_kg @ rho_hot @ hot_kg.conj().T).real
assert abs(p_hot @ np.arange(dim) - hot_nb - pump * hot_emit) < 1e-6

# Cold cavity with a trap: unique, diagonal and truncated stationary state
gen = liouvillian(dim, angle, pump, 0.0)
rho = stationary_matrix(gen, dim)
p_direct = np.diag(rho).real
p = product_formula(dim, angle, pump, 0.0)
cold_error = np.max(abs(p_direct - p))
assert cold_error < 1e-10
assert np.max(abs(rho - np.diag(np.diag(rho)))) < 1e-10
assert np.max(abs(p_direct[trap + 1:])) < 1e-11
spectrum = np.linalg.eigvals(gen)
spectrum = spectrum[np.argsort(abs(spectrum))]
assert abs(spectrum[0]) < 1e-8
assert np.max(spectrum[1:].real) < -1e-3
gap = -np.max(spectrum[1:].real)
numbers = np.arange(dim)
mean = p @ numbers
variance = p @ numbers ** 2 - mean ** 2
emit = np.trace(k_g @ rho @ k_g.conj().T).real
assert abs(mean - pump * emit) < 1e-9

# Time evolution: no crossing from below, complete descent from above
rates = population_rates(dim, angle, pump, 0.0)
for time in (0.1, 1.0, 10.0):
    from_vacuum = expm(rates * time)[:, 0]
    assert np.max(abs(from_vacuum[trap + 1:])) < 1e-11
from_above = expm(rates * 100.0)[:, 12]
assert np.max(abs(from_above - p)) < 1e-7

# Two traps, at n = 1 and n = 7: the lower one makes the cut
two_traps = stationary_populations(
    population_rates(dim, 2 * np.pi / np.sqrt(8), pump, 0.0))
assert np.max(abs(two_traps[2:])) < 1e-11 and two_traps[1] > 0.1

# Very strong pumping: solve the closed block below the trap
block = population_rates(dim, angle, very_strong, 0.0)[:trap + 1, :trap + 1]
assert np.max(abs(block.sum(axis=0))) < 1e-9
p_very = product_formula(trap + 1, angle, very_strong, 0.0)
assert np.max(abs(stationary_populations(block) - p_very)) < 1e-9

# Mean time of descent from trap+1 to trap, strong pumping, n_b = 0
next_trap = 4 * (trap + 1) - 1
levels = np.arange(trap + 1, next_trap + 1)
steps = strong * np.sin(angle * np.sqrt(levels[1:])) ** 2 / levels[1:]
upper = np.concatenate(([1.0], np.cumprod(steps)))
descent = upper.sum() / (trap + 1)
sub = population_rates(40, angle, strong, 0.0)[np.ix_(levels, levels)]
passage = np.linalg.solve(sub.T, -np.ones(len(levels)))
assert abs(passage[0] / descent - 1) < 1e-6

# Thermal photons and a transit-time error open the trap
above = {}
for strength in (pump, strong):
    formula = product_formula(200, angle, strength, warm)
    solved = stationary_populations(
        population_rates(60, angle, strength, warm))
    assert np.max(abs(formula[:60] - solved)) < 1e-7
    assert abs(solved[trap + 1] / solved[trap] - warm / (1 + warm)) < 1e-6
    above[strength] = solved[trap + 1:].sum()
    if strength == strong:
        mean_warm = solved @ np.arange(60)
p_cold_strong = product_formula(trap + 1, angle, strong, 0.0)
mean_cold_strong = p_cold_strong @ np.arange(trap + 1)
missed = stationary_populations(
    population_rates(60, 1.01 * angle, pump, 0.0))
missed_formula = product_formula(200, 1.01 * angle, pump, 0.0)
assert np.max(abs(missed - missed_formula[:60])) < 1e-9
assert missed[trap + 1:].sum() > 1e-6

# Regular arrivals: field just before each atom
cycle = expm(damping_rates(dim, 0.0) / pump) @ kick_populations(dim, angle)
p_regular = stationary_populations(cycle - np.eye(dim))
assert np.max(abs(p_regular[trap + 1:])) < 1e-11
assert np.max(abs(p_regular - p)) > 1e-3

print(f"coupling g = {g:.1e} s^-1")
print(f"cavity decay rate kappa = {kappa:.1f} s^-1")
print(f"g tau = {angle:.6f} (dimensionless)")
print(f"transit time tau = {tau * 1e6:.3f} microseconds")
print(f"kappa tau = {kappa * tau:.3e} (dimensionless)")
for strength in (pump, strong, very_strong):
    print(f"N = {strength:.0f}: R tau = {strength * kappa * tau:.3e}"
          " (dimensionless)")
print(f"lowest trap n = {trap}, next trap n = {next_trap} (photons)")
print(f"Cold cavity, n_b = 0, N = {pump:.0f}:")
for k in range(1, trap + 2):
    chance = abs(k_g[k, k - 1]) ** 2
    print(f"k = {k}: emission probability {chance:.6f},"
          f" ratio p_k/p_(k-1) = {pump * chance / k:.6f}")
for n in range(trap + 1):
    print(f"p_{n} = {p[n]:.6f} (probability)")
print(f"largest |p_n| above trap, direct solve = "
      f"{np.max(abs(p_direct[trap + 1:])):.1e}")
print(f"mean photon number = {mean:.6f}")
print(f"photon number variance = {variance:.6f}")
print(f"variance / mean = {variance / mean:.6f}")
print(f"stationary emission probability per atom = {emit:.6f}")
print(f"slowest relaxation rate ({dim} levels) = {gap:.4f} kappa")
print(f"largest formula error, cold = {cold_error:.1e}")
print(f"largest formula error, g tau = {hot_angle}, n_b = {hot_nb}"
      f" = {hot_error:.1e}")
print(f"N = {very_strong:.0f}, n_b = 0: p_{trap} = {p_very[trap]:.6f}")
print(f"N = {strong:.0f}, n_b = 0: mean = {mean_cold_strong:.4f} photons")
print(f"N = {strong:.0f}, n_b = 0: mean descent time from n = {trap + 1}"
      f" to {trap} = {descent / kappa:.4e} s")
for strength in (pump, strong):
    print(f"N = {strength:.0f}, n_b = {warm}: probability above trap"
          f" = {above[strength]:.6e}")
print(f"N = {strong:.0f}, n_b = {warm}: mean = {mean_warm:.4f} photons")
print(f"N = {pump:.0f}, n_b = 0, tau 1% long: probability above trap"
      f" = {missed[trap + 1:].sum():.6e}")
print(f"regular arrivals, N = {pump:.0f}: mean before an atom"
      f" = {p_regular @ numbers:.6f} photons")
print("ALL CHECKS PASSED")
```

Output:

```
coupling g = 4.0e+04 s^-1
cavity decay rate kappa = 1.0 s^-1
g tau = 1.404963 (dimensionless)
transit time tau = 35.124 microseconds
kappa tau = 3.512e-05 (dimensionless)
N = 10: R tau = 3.512e-04 (dimensionless)
N = 50: R tau = 1.756e-03 (dimensionless)
N = 1000: R tau = 3.512e-02 (dimensionless)
lowest trap n = 4, next trap n = 19 (photons)
Cold cavity, n_b = 0, N = 10:
k = 1: emission probability 0.972750, ratio p_k/p_(k-1) = 9.727505
k = 2: emission probability 0.836610, ratio p_k/p_(k-1) = 4.183048
k = 3: emission probability 0.423035, ratio p_k/p_(k-1) = 1.410115
k = 4: emission probability 0.106028, ratio p_k/p_(k-1) = 0.265070
k = 5: emission probability 0.000000, ratio p_k/p_(k-1) = 0.000000
p_0 = 0.008064 (probability)
p_1 = 0.078444 (probability)
p_2 = 0.328135 (probability)
p_3 = 0.462708 (probability)
p_4 = 0.122650 (probability)
largest |p_n| above trap, direct solve = 4.8e-32
mean photon number = 2.613435
photon number variance = 0.687705
variance / mean = 0.263142
stationary emission probability per atom = 0.261344
slowest relaxation rate (24 levels) = 0.4294 kappa
largest formula error, cold = 2.1e-16
largest formula error, g tau = 1.0, n_b = 0.1 = 5.4e-11
N = 1000, n_b = 0: p_4 = 0.963397
N = 50, n_b = 0: mean = 3.4727 photons
N = 50, n_b = 0: mean descent time from n = 5 to 4 = 2.5449e+04 s
N = 10, n_b = 0.001: probability above trap = 1.726700e-04
N = 50, n_b = 0.001: probability above trap = 9.854487e-01
N = 50, n_b = 0.001: mean = 15.3769 photons
N = 10, n_b = 0, tau 1% long: probability above trap = 3.165258e-04
regular arrivals, N = 10: mean before an atom = 2.569796 photons
ALL CHECKS PASSED
```
